# Why Spin-Orbit Anisotropy Needs the Magnetic Crystal's k-Point Symmetry: a numerical check

```python
"""
RESULT UNDER TEST
For a magnet with spin-orbit coupling, a crystal operation R maps k -> R k
and the axial magnetization n -> det(R) R n.  At fixed n the allowed k-maps are
R if n is kept, and -R if n is reversed (time reversal added).  A sum over the
wedge of the nonmagnetic group is therefore wrong in general; averaging wedge
sums over the star of magnetization directions restores the full-zone sum.

MODEL: square layer, five d orbitals, energies in eV, k in units of 1/a
  H = H0(k) - (delta/2) n.sigma + (xi/2) L.sigma
  delta exchange splitting, xi spin-orbit strength, n magnetization direction
  rashba: interface term, z2_shift: interface shift of the z^2 orbital
  Omega: grand potential per cell;  K = Omega(n=x) - Omega(n=z)
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit, zeta

# ---------- parameters (round model values, not fitted to a material) --------
# The hoppings are typical of a 3d-metal bond near 0.25 nm, shorter than A_NM.
A_NM = 0.28
DELTA, XI, ELECTRONS = 2.0, 0.06, 7.0
V1 = np.array([-0.6, 0.4, -0.1])          # sigma, pi, delta, nearest neighbours
V2 = V1 * 2.0 ** (-2.5)                   # second neighbours, distance^-5 law
KB = const.k / const.e
KT = KB * 300.0
RASHBA, Z2_SHIFT = 0.05, 0.3
X, Y, Z = np.eye(3)
DIAG = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)

# ---------- operators in the basis |l=2,m> (m=2..-2) times spin --------------
m = np.arange(2, -3, -1)
Lp = np.diag(np.sqrt(6.0 - m[1:] * (m[1:] + 1)), 1).astype(complex)
L = [(Lp + Lp.conj().T) / 2, (Lp - Lp.conj().T) / 2j, np.diag(m).astype(complex)]
S = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]),
     np.diag([1.0, -1.0]).astype(complex)]
I5, I2 = np.eye(5), np.eye(2)
LS = sum(np.kron(l, s) for l, s in zip(L, S))
SPIN = [np.kron(I5, s) for s in S]
Z2 = np.kron(np.diag([0, 0, 1, 0, 0]), I2)


def hopping(direction, v):
    """Two-centre hopping: projectors on |angular momentum along bond|=0,1,2."""
    d = np.array(direction, float) / np.linalg.norm(direction)
    along = d[0] * L[0] + d[1] * L[1]
    q = along @ along
    p0 = (I5 - q) @ (4 * I5 - q) / 4
    p1 = q @ (4 * I5 - q) / 3
    p2 = q @ (q - I5) / 12
    return v[0] * p0 + v[1] * p1 + v[2] * p2


BONDS = [((1, 0), V1), ((0, 1), V1), ((1, 1), V2), ((1, -1), V2)]
HOPS = [(np.array(d), np.kron(hopping(d, v), I2)) for d, v in BONDS]


def hamiltonian(k, n, xi=XI, delta=DELTA, rashba=0.0, z2_shift=0.0):
    k = np.atleast_2d(k)
    local = xi / 2 * LS + z2_shift * Z2
    local = local - delta / 2 * sum(c * s for c, s in zip(n, SPIN))
    h = np.zeros((len(k), 10, 10), complex) + local
    for d, t in HOPS:
        h += (2 * np.cos(k @ d))[:, None, None] * t
    if rashba:
        h += rashba * (np.sin(k[:, 1])[:, None, None] * SPIN[0]
                       - np.sin(k[:, 0])[:, None, None] * SPIN[1])
    return h


def levels(k, n, **kw):
    return np.linalg.eigvalsh(hamiltonian(k, n, **kw))


def omega_k(e, mu, kt=KT):
    return -kt * np.logaddexp(0.0, (mu - e) / kt).sum(axis=1)


def mesh(size):
    """Symmetric mesh and weights: full zone, quarter zone, two 1/8 wedges."""
    q = 2 * np.arange(size) + 1 - size
    qx, qy = [u.ravel() for u in np.meshgrid(q, q, indexing="ij")]
    positive = (qx > 0) & (qy > 0)
    star = np.where(qx == qy, 4.0, 8.0)
    w = {"full": np.ones(size**2), "quarter": 4.0 * positive,
         "wedgeA": star * (positive & (qx >= qy)),
         "wedgeB": star * (positive & (qy >= qx))}
    w = {name: v / size**2 for name, v in w.items()}
    assert all(abs(v.sum() - 1) < 1e-12 for v in w.values())
    return np.pi * np.stack([qx, qy], axis=1) / size, w


def electron_count(e, w, mu, kt=KT):
    return w @ expit((mu - e) / kt).sum(axis=1)


def chemical_potential(e, w, kt=KT):
    excess = lambda mu: electron_count(e, w, mu, kt) - ELECTRONS
    return brentq(excess, e.min() - 1, e.max() + 1, xtol=1e-13)


def free_energy(e, w, kt=KT):
    mu = chemical_potential(e, w, kt)
    return w @ omega_k(e, mu, kt) + mu * ELECTRONS


# ---------- allowed k-maps: rule against brute-force spectra -----------------
PLANAR = []
for perm in ([0, 1], [1, 0]):
    for signs in itertools.product([1, -1], repeat=2):
        PLANAR.append((np.diag(signs) @ np.eye(2)[perm]).astype(int))


def axial(p, s, n):
    r = np.zeros((3, 3))
    r[:2, :2], r[2, 2] = p, s
    return np.linalg.det(r) * r @ n


def key(p):
    return tuple(int(v) for v in np.ravel(p))


def maps_by_rule(n, polar):
    allowed = set()
    for p in PLANAR:
        for s in ([1] if polar else [1, -1]):
            image = axial(p, s, n)
            if np.allclose(image, n):
                allowed.add(key(p))
            if np.allclose(image, -n):
                allowed.add(key(-p))
    return allowed


rng = np.random.default_rng(4)
k_random = rng.uniform(-np.pi, np.pi, (12, 2))


def maps_by_spectrum(n, polar):
    kw = {"rashba": RASHBA if polar else 0.0}
    reference = levels(k_random, n, **kw)
    return {key(p) for p in PLANAR
            if np.abs(levels(k_random @ p.T, n, **kw) - reference).max() < 1e-9}


GENERIC = np.array([0.3, 0.5, 0.8]) / np.linalg.norm([0.3, 0.5, 0.8])
map_counts = {}
for label, n in [("[001]", Z), ("[100]", X), ("[110]", DIAG), ("generic", GENERIC)]:
    for polar in (False, True):
        found = maps_by_spectrum(n, polar)
        assert found == maps_by_rule(n, polar), (label, polar)
        map_counts[label, polar] = len(found)

# ---------- both spin-orbit coupling and exchange are needed -----------------
k_rotated = np.stack([-k_random[:, 1], k_random[:, 0]], axis=1)


def rotation_mismatch(**kw):
    return np.abs(levels(k_random, X, **kw) - levels(k_rotated, X, **kw)).max()


assert rotation_mismatch(xi=0.0) < 1e-10
assert rotation_mismatch(delta=0.0) < 1e-10
mismatch = rotation_mismatch()
assert mismatch > 1e-4

# ---------- two formerly equivalent k-points, large-exchange limit -----------
XY = np.array([1, 0, 0, 0, -1]) / np.sqrt(2)
XZ = np.array([0, -1, 0, 1, 0]) / np.sqrt(2)


def orbital_energies(k):
    cx, cy = np.cos(k)
    exy = 2 * V1[1] * (cx + cy) + (3 * V2[0] + V2[2]) * cx * cy
    exz = 2 * V1[1] * cx + 2 * V1[2] * cy + 2 * (V2[1] + V2[2]) * cx * cy
    return exy, exz


pair = [np.array([np.pi / 3, 0.0]), np.array([0.0, np.pi / 3])]
pair_data = []
for k in pair:
    exy, exz = orbital_energies(k)
    bare = hamiltonian(k, X, xi=0.0, delta=0.0)[0][::2, ::2]
    assert abs(XY @ bare @ XY - exy) < 1e-12
    assert abs(XZ @ bare @ XZ - exz) < 1e-12
    formula = (exy + exz) / 2 + np.sign(exy - exz) * np.hypot((exy - exz) / 2, XI / 2)
    big = 1e5                              # spin-flip corrections are of order xi^2/big
    e, v = np.linalg.eigh(hamiltonian(k, X, delta=big)[0])
    target = np.kron(XY, np.array([1, 1]) / np.sqrt(2))
    numeric = e[np.argmax(np.abs(target @ v))] + big / 2
    assert abs(numeric - formula) < 1e-6
    pair_data.append((exy, exz, formula - exy))

# ---------- main anisotropy calculation on three meshes ----------------------
SIZES = [40, 80, 160]
k_big, w_big = mesh(160)
e_z, e_x = levels(k_big, Z), levels(k_big, X)
mu = chemical_potential(e_z, w_big["full"])
K = {}
for size in SIZES:
    k, w = mesh(size)
    oz = omega_k(e_z if size == 160 else levels(k, Z), mu)
    ox = omega_k(e_x if size == 160 else levels(k, X), mu)
    for name in w:
        K[size, name] = w[name] @ ox - w[name] @ oz
    assert abs(w["wedgeA"] @ oz - w["full"] @ oz) < 1e-11    # normal direction: valid
    assert abs(K[size, "quarter"] - K[size, "full"]) < 1e-11
    assert abs((K[size, "wedgeA"] + K[size, "wedgeB"]) / 2 - K[size, "full"]) < 1e-11
gap = {s: K[s, "wedgeA"] - K[s, "full"] for s in SIZES}
assert abs(gap[160]) > 1e-6
assert abs(gap[160] - gap[80]) < 0.1 * abs(gap[160])         # error survives refinement

k80, w80 = mesh(80)
ox, oy, od = [omega_k(levels(k80, n), mu) for n in (X, Y, DIAG)]
assert abs(w80["full"] @ (ox - oy)) < 1e-11
assert abs(w80["wedgeA"] @ oy - w80["wedgeB"] @ ox) < 1e-11
false_xy = w80["wedgeA"] @ (ox - oy)
true_fourfold = w80["full"] @ (od - ox)

# ---------- star average, generic direction, no inversion symmetry -----------
k12, w12 = mesh(12)
full_sum = w12["full"] @ omega_k(levels(k12, GENERIC, rashba=RASHBA), mu)
wedge_sums = [w12["wedgeA"] @ omega_k(levels(k12, axial(p, 1, GENERIC), rashba=RASHBA), mu)
              for p in PLANAR]
assert abs(np.mean(wedge_sums) - full_sum) < 1e-11
assert np.ptp(wedge_sums) > 1e-6

# ---------- powers of spin-orbit strength (elevated smearing) ----------------
KT_SCALING = 0.1
k40, w40 = mesh(40)
false_part, true_part = [], []
for xi in (0.01, 0.005):
    a, b, c = [omega_k(levels(k40, n, xi=xi), mu, KT_SCALING) for n in (X, Y, DIAG)]
    false_part.append(w40["wedgeA"] @ (a - b))
    true_part.append(w40["full"] @ (c - a))
power_false = np.log2(abs(false_part[0] / false_part[1]))
power_true = np.log2(abs(true_part[0] / true_part[1]))
assert abs(power_false - 2) < 0.2
assert abs(power_true - 4) < 0.5

# ---------- fixed electron number against fixed chemical potential -----------
def K_fixed_number(ex, ez, w, kt=KT):
    return free_energy(ex, w, kt) - free_energy(ez, w, kt)


K_number = K_fixed_number(e_x, e_z, w_big["full"])
K_number_wedge = K_fixed_number(e_x, e_z, w_big["wedgeA"])
mu_x = chemical_potential(e_x, w_big["full"])
number_change = electron_count(e_x, w_big["full"], mu) - ELECTRONS
nodes, node_weights = np.polynomial.legendre.leggauss(10)
mu_nodes = (mu + mu_x) / 2 + (mu_x - mu) / 2 * nodes
missing = [ELECTRONS - electron_count(e_x, w_big["full"], u) for u in mu_nodes]
ensemble_term = (mu_x - mu) / 2 * (node_weights @ np.array(missing))
assert abs(K_number - K[160, "full"] - ensemble_term) < 1e-9

# ---------- neglected effects ------------------------------------------------
K_400 = K_fixed_number(e_x, e_z, w_big["full"], KB * 400.0)
interface = {}
for name, kw in [("z2", {"z2_shift": Z2_SHIFT}), ("rashba", {"rashba": RASHBA})]:
    ex, ez = levels(k80, X, **kw), levels(k80, Z, **kw)
    interface[name] = [K_fixed_number(ex, ez, w80[u]) for u in ("full", "wedgeA")]

step = 0.01
omega_step = [w80["full"] @ omega_k(levels(k80, Z, delta=DELTA + s), mu)
              for s in (step, -step)]
moment = -2 * (omega_step[0] - omega_step[1]) / (2 * step)   # Bohr magnetons, g=2
RADIUS = 300
grid = np.arange(-RADIUS, RADIUS + 1)
r2 = (grid[:, None] ** 2 + grid[None, :] ** 2).ravel().astype(float)
r2 = r2[(r2 > 0) & (r2 <= RADIUS**2)]
lattice_sum = (r2**-1.5).sum() + 2 * np.pi / RADIUS
beta = (zeta(1.5, 0.25) - zeta(1.5, 0.75)) / 8
assert abs(lattice_sum - 4 * zeta(1.5, 1.0) * beta) < 1e-3
mu_b = const.physical_constants["Bohr magneton"][0]
dipole = (-1.5 * lattice_sum * const.mu_0 * (moment * mu_b) ** 2
          / (8 * np.pi * (A_NM * 1e-9) ** 3) / const.e)

# ---------- printed numbers --------------------------------------------------
to_areal = const.e / (A_NM * 1e-9) ** 2 * 1e3               # eV per cell -> mJ/m^2
print(f"lattice constant {A_NM} nm; exchange {DELTA} eV; spin-orbit {XI} eV")
print("hoppings sigma,pi,delta 1st neighbours (eV):", V1)
print("hoppings sigma,pi,delta 2nd neighbours (eV):", np.round(V2, 4))
print(f"d electrons {ELECTRONS:.0f}; kT at 300 K {KT*1e3:.2f} meV; mu {mu:.4f} eV")
print(f"spin moment {moment:.3f} Bohr magnetons per cell")
for label in ("[001]", "[100]", "[110]", "generic"):
    print(f"allowed planar k-maps of 8, n {label}: with inversion "
          f"{map_counts[label, False]}, polar {map_counts[label, True]}")
print(f"largest level mismatch k vs rotated k, n=[100]: {mismatch*1e3:.2f} meV")
for name, (exy, exz, shift) in zip(("(pi/3,0)", "(0,pi/3)"), pair_data):
    print(f"ka={name}: e_xy {exy:.4f} eV, e_xz {exz:.4f} eV, "
          f"xy shift {shift*1e3:.3f} meV (large exchange)")
pair_omega = omega_k(levels(np.array(pair), X), mu)
print(f"Omega_k(pi/3,0)-Omega_k(0,pi/3), n=x, full model: "
      f"{(pair_omega[0]-pair_omega[1])*1e3:.3f} meV")
for size in SIZES:
    print(f"mesh {size}x{size} K (meV/cell): full {K[size,'full']*1e3:.4f}, "
          f"quarter {K[size,'quarter']*1e3:.4f}, wedge A {K[size,'wedgeA']*1e3:.4f}, "
          f"wedge B {K[size,'wedgeB']*1e3:.4f}")
print(f"wedge A error, mesh 160: {gap[160]*1e3:.4f} meV/cell")
print(f"wedge A error / true K: {gap[160]/K[160,'full']:.3f}")
for name in ("full", "wedgeA", "wedgeB"):
    print(f"K {name}, mesh 160: {K[160,name]*to_areal:.4f} mJ/m^2")
print(f"false [100]-[010] splitting, wedge A, mesh 80: {false_xy*1e3:.4f} meV/cell")
print(f"true [110]-[100] difference, full, mesh 80: {true_fourfold*1e6:.3f} ueV/cell")
print(f"smearing in power test {KT_SCALING} eV; spin-orbit 0.01 and 0.005 eV")
print(f"power of xi: false splitting {power_false:.3f}, true fourfold {power_true:.3f}")
print(f"K at fixed electron number: full {K_number*1e3:.4f}, "
      f"wedge A {K_number_wedge*1e3:.4f} meV/cell")
print(f"fixed-number K minus fixed-mu K, full: "
      f"{(K_number-K[160,'full'])*1e3:.4f} meV/cell")
print(f"turning n from z to x at fixed mu: electron change {number_change:.5f} per cell")
print(f"turning n from z to x at fixed number: mu shift {(mu_x-mu)*1e3:.3f} meV")
print(f"neglected: dipolar part of K {dipole*1e3:.4f} meV/cell")
print(f"neglected: K with 400 K occupation {K_400*1e3:.4f} meV/cell")
print(f"neglected: z^2 shift {Z2_SHIFT} eV gives K full {interface['z2'][0]*1e3:.4f}, "
      f"wedge A {interface['z2'][1]*1e3:.4f} meV/cell")
print(f"neglected: Rashba {RASHBA} eV gives K full {interface['rashba'][0]*1e3:.4f}, "
      f"wedge A {interface['rashba'][1]*1e3:.4f} meV/cell")
print("tests ok")
```

Output:

```
lattice constant 0.28 nm; exchange 2.0 eV; spin-orbit 0.06 eV
hoppings sigma,pi,delta 1st neighbours (eV): [-0.6  0.4 -0.1]
hoppings sigma,pi,delta 2nd neighbours (eV): [-0.1061  0.0707 -0.0177]
d electrons 7; kT at 300 K 25.85 meV; mu 0.7956 eV
spin moment 2.887 Bohr magnetons per cell
allowed planar k-maps of 8, n [001]: with inversion 8, polar 8
allowed planar k-maps of 8, n [100]: with inversion 4, polar 2
allowed planar k-maps of 8, n [110]: with inversion 4, polar 2
allowed planar k-maps of 8, n generic: with inversion 2, polar 1
largest level mismatch k vs rotated k, n=[100]: 29.25 meV
ka=(pi/3,0): e_xy 1.0321 eV, e_xz 0.2530 eV, xy shift 1.154 meV (large exchange)
ka=(0,pi/3): e_xy 1.0321 eV, e_xz 0.7530 eV, xy shift 3.189 meV (large exchange)
Omega_k(pi/3,0)-Omega_k(0,pi/3), n=x, full model: 1.549 meV
mesh 40x40 K (meV/cell): full -0.0924, quarter -0.0924, wedge A 1.0658, wedge B -1.2506
mesh 80x80 K (meV/cell): full -0.1086, quarter -0.1086, wedge A 1.0566, wedge B -1.2739
mesh 160x160 K (meV/cell): full -0.1084, quarter -0.1084, wedge A 1.0573, wedge B -1.2741
wedge A error, mesh 160: 1.1657 meV/cell
wedge A error / true K: -10.755
K full, mesh 160: -0.2215 mJ/m^2
K wedgeA, mesh 160: 2.1608 mJ/m^2
K wedgeB, mesh 160: -2.6038 mJ/m^2
false [100]-[010] splitting, wedge A, mesh 80: 2.3305 meV/cell
true [110]-[100] difference, full, mesh 80: -16.347 ueV/cell
smearing in power test 0.1 eV; spin-orbit 0.01 and 0.005 eV
power of xi: false splitting 1.995, true fourfold 3.993
K at fixed electron number: full -0.0789, wedge A 1.0727 meV/cell
fixed-number K minus fixed-mu K, full: 0.0295 meV/cell
turning n from z to x at fixed mu: electron change 0.01005 per cell
turning n from z to x at fixed number: mu shift -5.858 meV
neglected: dipolar part of K -0.1380 meV/cell
neglected: K with 400 K occupation -0.0616 meV/cell
neglected: z^2 shift 0.3 eV gives K full 1.0578, wedge A 1.9340 meV/cell
neglected: Rashba 0.05 eV gives K full 0.4337, wedge A 95.3261 meV/cell
tests ok
```
